\section*{Waiting times and counting statistics of a two-state island}

Electrons cross a small aluminium island one after another. Their flow can be described by the time between two successive exits, or by the number of exits in a long time. This guide derives the first description from the tunnel rates and then obtains the second from it. At each stop marked \textbf{Predict}, write down your answer before reading on.

\subsection*{Premises and conventions}

The system is a model single-electron transistor: an aluminium island between a left and a right aluminium lead, all in the normal state. Four premises define the model.

\begin{enumerate}
\item The island has two charge states. State 0 holds $N$ electrons and state 1 holds $N+1$.
\item In state 0 an electron enters from the left with rate $\Gamma_L>0$. In state 1 an electron leaves to the right with rate $\Gamma_R>0$.
\item All other tunnel events have zero rate.
\item The rates are constant in time and depend on nothing but the present charge state.
\end{enumerate}

Read ``empty'' for state 0 and ``occupied'' for state 1, and the same premises describe a single-level dot that holds at most one electron.

An \emph{exit} is a tunnel event from the island to the right lead. The waiting time $\tau$ runs from one exit to the next, and $W(\tau)$ is its probability density. The Laplace transform is
\begin{equation}
\tilde W(z)=\int_0^\infty e^{-z\tau}\,W(\tau)\,d\tau .
\end{equation}
The clock starts at $t=0$, just after an exit that is not counted. The number of exits up to time $t$ is $n$, with probability $P_n(t)$, and the generating function is
\begin{equation}
Z(\chi,t)=\sum_{n=0}^{\infty}e^{i\chi n}P_n(t).
\end{equation}
Derivatives of $\ln Z$ with respect to $i\chi$ at $\chi=0$ are the cumulants of $n$: the first is the mean, the second the variance. The Fano factor is the long-time limit of variance over mean,
\begin{equation}
F=\lim_{t\to\infty}\frac{\mathrm{var}(n)}{\langle n\rangle}.
\end{equation}

\subsection*{Step 1: the waiting-time distribution}

Just after an exit the island is in state 0. The probability $q(s)$ that it has stayed there for a time $s$ obeys $dq/ds=-\Gamma_L q$ with $q(0)=1$, so $q=e^{-\Gamma_L s}$. The density of the entry time is therefore $\Gamma_L e^{-\Gamma_L s}$. By the same argument, the time spent in state 1 has the density $\Gamma_R e^{-\Gamma_R s'}$.

\textbf{Predict.} The next exit needs one entry followed by one departure. How do the two densities combine?

The waiting time is the sum $\tau=s+s'$. By premise 4 the two parts are independent, so their densities are convolved:
\begin{equation}
W(\tau)=\int_0^\tau \Gamma_L e^{-\Gamma_L s}\,\Gamma_R e^{-\Gamma_R(\tau-s)}\,ds
=\Gamma_L\Gamma_R\,e^{-\Gamma_R\tau}\int_0^\tau e^{(\Gamma_R-\Gamma_L)s}\,ds .
\end{equation}
For $\Gamma_L\neq\Gamma_R$ the remaining integral is $[e^{(\Gamma_R-\Gamma_L)\tau}-1]/(\Gamma_R-\Gamma_L)$, which gives
\begin{equation}
W(\tau)=\frac{\Gamma_L\Gamma_R}{\Gamma_R-\Gamma_L}\left(e^{-\Gamma_L\tau}-e^{-\Gamma_R\tau}\right).
\label{eq:W}
\end{equation}
For $\Gamma_L=\Gamma_R=\Gamma$ the integrand is constant and $W(\tau)=\Gamma^2\tau e^{-\Gamma\tau}$.

\textbf{Predict.} What is $W(0)$, and why?

It is zero. After an exit the island must be refilled before it can emit again. The density then rises to a maximum where $dW/d\tau=0$, that is, where $\Gamma_L e^{-\Gamma_L\tau}=\Gamma_R e^{-\Gamma_R\tau}$:
\begin{equation}
\tau_{\max}=\frac{\ln(\Gamma_R/\Gamma_L)}{\Gamma_R-\Gamma_L}.
\label{eq:peak}
\end{equation}
This is the single stationary point of a positive function that vanishes at $\tau=0$ and as $\tau\to\infty$, so it is the maximum.

The probability that no exit has occurred within a time $\tau$ of the last one is
\begin{equation}
S(\tau)=\int_\tau^\infty W(\tau')\,d\tau'
=\frac{\Gamma_R e^{-\Gamma_L\tau}-\Gamma_L e^{-\Gamma_R\tau}}{\Gamma_R-\Gamma_L}.
\label{eq:S}
\end{equation}
At $\tau=0$ it equals 1, so $W$ is normalised.

\subsection*{Step 2: transform, mean and variance}

\textbf{Predict.} What does the Laplace transform do to a convolution?

It turns it into a product. The two exponential densities have the transforms $\Gamma_L/(\Gamma_L+z)$ and $\Gamma_R/(\Gamma_R+z)$, hence
\begin{equation}
\tilde W(z)=\frac{\Gamma_L\Gamma_R}{(\Gamma_L+z)(\Gamma_R+z)} .
\label{eq:Wz}
\end{equation}
The integral converges when the real part of $z$ exceeds $-\min(\Gamma_L,\Gamma_R)$, a region that includes $z=0$.

Write $\mu$ for the mean of $\tau$ and $\sigma^2$ for its variance. Expanding $e^{-z\tau}$ under the integral gives $\tilde W=1-\mu z+\langle\tau^2\rangle z^2/2+O(z^3)$. The logarithm of this series is
\begin{equation}
\ln\tilde W(z)=-\mu z+\tfrac12\sigma^2z^2+O(z^3).
\label{eq:lnW}
\end{equation}
The logarithm of (\ref{eq:Wz}) is $-\ln(1+z/\Gamma_L)-\ln(1+z/\Gamma_R)$. Expanding it to second order and comparing coefficients yields
\begin{equation}
\mu=\frac1{\Gamma_L}+\frac1{\Gamma_R},\qquad
\sigma^2=\frac1{\Gamma_L^2}+\frac1{\Gamma_R^2}.
\label{eq:moments}
\end{equation}
Means and variances of independent times add, as they should.

\subsection*{Step 3: from waiting times to counts}

Every exit leaves the island in state 0, and by premise 4 the island keeps no other memory. Successive waiting times are therefore independent and share the density $W$. A process with this property is a \emph{renewal process}.

\textbf{Predict.} What must happen for exactly $n$ exits to occur before time $t$?

The $n$th exit occurs at some time $s\le t$, and no further exit follows in the remaining time $t-s$. The time of the $n$th exit is a sum of $n$ independent waiting times, so its density $f_n$ has the transform $\tilde W^n$. For $n\ge1$,
\begin{equation}
P_n(t)=\int_0^t f_n(s)\,S(t-s)\,ds,
\end{equation}
while $P_0(t)=S(t)$. Since $S(0)=1$ and $dS/dt=-W$, integration by parts gives $\tilde S(z)=[1-\tilde W(z)]/z$ for $\mathrm{Re}\,z>0$. Therefore, for all $n\ge0$,
\begin{equation}
\tilde P_n(z)=\tilde W(z)^n\,\frac{1-\tilde W(z)}{z}.
\end{equation}

Now multiply by $e^{i\chi n}$ and sum. For real $\chi$ and $\mathrm{Re}\,z>0$ we have $|e^{i\chi}\tilde W(z)|\le\tilde W(\mathrm{Re}\,z)<1$, so the geometric series converges:
\begin{equation}
\tilde Z(\chi,z)=\frac{1-\tilde W(z)}{z\,[1-e^{i\chi}\tilde W(z)]}.
\label{eq:Zz}
\end{equation}

\textbf{Predict.} A simple pole of $\tilde Z$ at $z=z_0$ contributes a term proportional to $e^{z_0t}$ to $Z$. Where are the poles? Is $z=0$ one of them when $e^{i\chi}\neq1$?

The numerator vanishes at $z=0$ because $\tilde W(0)=1$, so that point is no pole. Inserting (\ref{eq:Wz}) makes the cancellation explicit:
\begin{equation}
\tilde Z(\chi,z)=\frac{z+\Gamma_L+\Gamma_R}{(z+\Gamma_L)(z+\Gamma_R)-\Gamma_L\Gamma_Re^{i\chi}} .
\label{eq:Zrat}
\end{equation}
The denominator vanishes at
\begin{equation}
z_\pm=-\frac{\Gamma_L+\Gamma_R}{2}\pm r,\qquad
r=\sqrt{\frac{(\Gamma_L-\Gamma_R)^2}{4}+\Gamma_L\Gamma_Re^{i\chi}} .
\label{eq:roots}
\end{equation}
We take the branch of the root with $r=(\Gamma_L+\Gamma_R)/2$ at $\chi=0$. There $z_+=0$ and $z_-=-(\Gamma_L+\Gamma_R)$.

\subsection*{Step 4: the renewal relation}

For $\chi$ near 0 the two roots are distinct. Partial fractions, together with $z_++z_-=-(\Gamma_L+\Gamma_R)$, invert the transform:
\begin{equation}
Z(\chi,t)=A_+e^{z_+t}+A_-e^{z_-t},\qquad
A_+=\frac{-z_-}{z_+-z_-},\quad A_-=\frac{z_+}{z_+-z_-}.
\label{eq:Zt}
\end{equation}
As a check, $A_++A_-=1$, so $Z(\chi,0)=1$.

\textbf{Predict.} Which term survives at long times, and what becomes of its prefactor in $\ln Z/t$?

Since $z_+-z_-=2r$ has a positive real part near $\chi=0$, the first term dominates. Factoring it out gives
\begin{equation}
\ln Z=z_+t+\ln A_++\ln\!\left(1+\frac{A_-}{A_+}e^{-2rt}\right).
\end{equation}
Divided by $t$, the last two terms vanish as $t\to\infty$. With $\lambda(\chi)=\lim_{t\to\infty}\ln Z/t$ we find $\lambda=z_+$. This root makes the bracket in (\ref{eq:Zz}) vanish, which is the renewal relation
\begin{equation}
\boxed{\;e^{i\chi}\,\tilde W(\lambda)=1,\qquad
\lambda(\chi)=\lim_{t\to\infty}\frac{\ln Z(\chi,t)}{t}\;}
\label{eq:renewal}
\end{equation}
on the branch with $\lambda(0)=0$.

The cumulants need derivatives of $\ln Z$ at $\chi=0$. Those of $\ln A_+$ do not depend on $t$. Those of the last logarithm are polynomials in $t$ times decaying exponentials. After division by $t$ both vanish at long times, so each cumulant of $n$, divided by $t$, tends to the corresponding derivative of $\lambda$.

\subsection*{Step 5: an independent check}

The same $\lambda$ must follow from the rate equations without any mention of waiting times. Let $p_0$ and $p_1$ be the probabilities of the two charge states, resolved by $n$, multiplied by $e^{i\chi n}$ and summed over $n$.

\textbf{Predict.} Which of the four rate terms acquires a factor $e^{i\chi}$?

The one that raises $n$ by one, namely the arrival in state 0 through an exit:
\begin{equation}
\frac{d}{dt}\begin{pmatrix}p_0\\p_1\end{pmatrix}=
\begin{pmatrix}-\Gamma_L&\Gamma_Re^{i\chi}\\ \Gamma_L&-\Gamma_R\end{pmatrix}
\begin{pmatrix}p_0\\p_1\end{pmatrix},\qquad
\begin{pmatrix}p_0\\p_1\end{pmatrix}_{t=0}=\begin{pmatrix}1\\0\end{pmatrix}.
\end{equation}
Here $Z=p_0+p_1$. The characteristic polynomial of the matrix is $(z+\Gamma_L)(z+\Gamma_R)-\Gamma_L\Gamma_Re^{i\chi}$, the denominator of (\ref{eq:Zrat}). Its eigenvalues are $z_\pm$, in agreement with the renewal argument.

\subsection*{Step 6: the Fano factor}

Take the logarithm of (\ref{eq:renewal}) near $\chi=0$ and insert (\ref{eq:lnW}):
\begin{equation}
i\chi=\mu\lambda-\tfrac12\sigma^2\lambda^2+O(\lambda^3).
\end{equation}

\textbf{Predict.} Invert this series to second order by trying $\lambda=a\,(i\chi)+b\,(i\chi)^2+\dots$

First order requires $\mu a=1$. Second order requires $\mu b-\sigma^2a^2/2=0$. Thus
\begin{equation}
\lambda=\frac{i\chi}{\mu}+\frac{\sigma^2}{2\mu^3}(i\chi)^2+O(\chi^3).
\end{equation}
The first derivative with respect to $i\chi$ is $1/\mu$ and the second is $\sigma^2/\mu^3$. At long times, therefore, $\langle n\rangle/t\to1/\mu$ and $\mathrm{var}(n)/t\to\sigma^2/\mu^3$. Their ratio is
\begin{equation}
\boxed{\;F=\frac{\sigma^2}{\mu^2}=\frac{\mathrm{var}(\tau)}{\langle\tau\rangle^2}\;}
\label{eq:F}
\end{equation}
With (\ref{eq:moments}) this becomes
\begin{equation}
F=\frac{\Gamma_L^2+\Gamma_R^2}{(\Gamma_L+\Gamma_R)^2}
=1-\frac{2\Gamma_L\Gamma_R}{(\Gamma_L+\Gamma_R)^2}.
\end{equation}
The second form shows $F<1$. Because $(\Gamma_L-\Gamma_R)^2\ge0$, it also shows $F\ge1/2$, with equality for equal rates.

For comparison, exits with independent waiting times of density $e^{-\tau/\mu}/\mu$ form a Poisson process, for which $\sigma^2=\mu^2$ and $F=1$. The refilling step makes the flow through the island more regular than that.

\textbf{Predict.} Can $\mu$ and $F$ tell which junction has the larger rate?

They cannot, because both are unchanged when $\Gamma_L$ and $\Gamma_R$ are exchanged. They do fix the pair of mean residence times $1/\Gamma_L$ and $1/\Gamma_R$. The sum of the two times is $\mu$ and the sum of their squares is $F\mu^2$, so the square of their difference is $(2F-1)\mu^2$. The two times are
\begin{equation}
\tau_{1,2}=\frac{\mu}{2}\left(1\pm\sqrt{2F-1}\right).
\label{eq:inverse}
\end{equation}

\subsection*{Numerical illustration}

Give the model aluminium transistor the assumed rates $\Gamma_L=0.2\ \mathrm{ns}^{-1}$ and $\Gamma_R=0.5\ \mathrm{ns}^{-1}$. The results below belong to this model.

\textbf{Predict.} Before computing, decide which state the island occupies for longer on average.

The mean residence times are 5.00 ns in state 0 and 2.00 ns in state 1, so the island spends longer waiting to be filled. From (\ref{eq:moments}), the mean waiting time is $\mu=7.00$ ns and the standard deviation is $\sigma=5.39$ ns. The density peaks earlier than the mean, at $\tau_{\max}=3.05$ ns by (\ref{eq:peak}). One electron per mean waiting time gives a current of magnitude $e/\mu=22.9$ pA.

The refilling step shows at short times. By (\ref{eq:S}), the probability that the next exit follows within 1 ns is $1-S=0.0398$. A Poisson process with the same mean waiting time gives the larger value 0.133.

The Fano factor follows from (\ref{eq:F}):
\begin{equation}
F=\frac{\sigma^2}{\mu^2}=0.592.
\end{equation}
In a counting window of 7000 ns the long-time formulas give a mean of 1000 exits and a standard deviation of 24.3. For a Poisson process with this mean, the standard deviation would be 31.6. Differentiating the logarithm of (\ref{eq:Zt}) at this window length reproduces the mean and the variance of the long-time formulas to within one part in a thousand.

Finally, inserting $\mu$ and $F$ into (\ref{eq:inverse}) returns 5.00 ns and 2.00 ns, the two residence times from which the illustration began.